\section*{The $\Delta E$ effect in a transversely annealed magnet}

A magnetic film has its length along $x$ and an in-plane easy axis along $y$, set by transverse annealing. A field $H\ge 0$ and a uniaxial stress $\sigma$, positive in tension, both act along $x$, the hard axis. The magnetisation has fixed magnitude $M_s$ and stays in the film plane, and $m$ is its direction cosine along $x$. The anisotropy constant is $K>0$, the saturation magnetostriction $\lambda$ is isotropic, and $E_M$ is Young's modulus at fixed magnetisation direction. Demagnetising fields along $x$, domain walls and hysteresis are left out. SI units are used, with $B=\mu_0(H+M)$.

Isotropic magnetostriction gives a strain $\tfrac32\lambda(m^2-\tfrac13)$ along $x$. Strain is counted here from the state $m=0$, $\sigma=0$, so the magnetic part becomes $\tfrac32\lambda m^2$. The energy density at given field and stress is then
\begin{equation}
g(m,H,\sigma)=Km^2-\mu_0M_sHm-\tfrac32\lambda\sigma m^2-\frac{\sigma^2}{2E_M}.
\label{eq:g}
\end{equation}

\subsection*{Problem 1: Rotation under field and stress}

Find the equilibrium $m$ for $K>\tfrac32\lambda\sigma$, and the field at which the film saturates.

\paragraph{Solution.} The derivative of \eqref{eq:g} is
\begin{equation}
\frac{\partial g}{\partial m}=2(K-\tfrac32\lambda\sigma)m-\mu_0M_sH .
\end{equation}
Since $g$ is a parabola in $m$ with positive curvature, its stationary point is the minimum whenever it lies in the allowed range $|m|\le 1$:
\begin{equation}
m=\frac{\mu_0M_sH}{2(K-\tfrac32\lambda\sigma)}=\frac{H}{H_s(\sigma)},\qquad
H_s(\sigma)=\frac{2(K-\tfrac32\lambda\sigma)}{\mu_0M_s}.
\label{eq:m}
\end{equation}
For $H>H_s$ the derivative is negative throughout $|m|\le1$, so the minimum sits at $m=1$. At zero stress the saturation field is the anisotropy field $H_A$, given by $K=\tfrac12\mu_0M_sH_A$. If $\lambda>0$, tension lowers $H_s$ and compression raises it.

The energy depends on $m$ alone, not on the sign of the transverse component. Regions magnetised towards $+y$ and $-y$ therefore rotate to the same $m$.

\subsection*{Problem 2: Young's modulus at constant field}

Find the strain $\varepsilon$ along $x$ and the modulus $E_H$ defined by $1/E_H=(\partial\varepsilon/\partial\sigma)_H$, for $H<H_s$.

\paragraph{Solution.} The strain is minus the stress derivative of the equilibrium energy. Because $\partial g/\partial m=0$ at equilibrium, the change of $m$ with stress does not contribute to this first derivative:
\begin{equation}
\varepsilon=-\frac{\partial g}{\partial\sigma}=\frac{\sigma}{E_M}+\tfrac32\lambda m^2 .
\label{eq:strain}
\end{equation}
It does contribute to the second. From \eqref{eq:m},
\begin{equation}
\left(\frac{\partial m}{\partial\sigma}\right)_H=\frac{3\lambda\,\mu_0M_sH}{4(K-\tfrac32\lambda\sigma)^2}=\frac{3\lambda m}{2(K-\tfrac32\lambda\sigma)}.
\end{equation}
Differentiating \eqref{eq:strain} gives $1/E_H=1/E_M+3\lambda m\,(\partial m/\partial\sigma)_H$, hence
\begin{equation}
\frac1{E_H}=\frac1{E_M}+\frac{9\lambda^2m^2}{2(K-\tfrac32\lambda\sigma)}.
\label{eq:EH}
\end{equation}
The added compliance is never negative. Stress turns the magnetisation, and the turn adds strain of the same sign as the stress, whichever sign $\lambda$ has.

\subsection*{Problem 3: Field dependence}

Write the softening at zero stress as a function of $H$. Where is it largest, and what happens above saturation?

\paragraph{Solution.} At $\sigma=0$, $m=H/H_A$ and $K=\tfrac12\mu_0M_sH_A$, so
\begin{equation}
\frac1{E_H}-\frac1{E_M}=\frac{9\lambda^2H^2}{\mu_0M_sH_A^3},\qquad H<H_A .
\label{eq:soft}
\end{equation}
The softening starts at zero, grows as $H^2$, and tends to $\tfrac92\lambda^2/K$ as $H$ approaches $H_A$ from below.

For $H>H_s(\sigma)$ the magnetisation is held at $m=1$, and a sufficiently small change of stress leaves it there. The magnetic strain is then constant and $E_H=E_M$. In this model the modulus thus falls to its lowest value just below $H_A$ and jumps back to $E_M$ above it. The result $E_H=E_M$ in saturation holds at any static stress for which $H>H_s(\sigma)>0$.

\subsection*{Problem 4: The piezomagnetic coefficient}

Find $d=(\partial\varepsilon/\partial H)_\sigma$ below saturation and relate it to the softening. This is $d_{33}$ if axis 3 is laid along the field.

\paragraph{Solution.} By \eqref{eq:strain} and \eqref{eq:m},
\begin{equation}
d=3\lambda m\left(\frac{\partial m}{\partial H}\right)_\sigma=\frac{3\lambda m}{H_s(\sigma)},
\qquad d=\frac{3\lambda H}{H_A^2}\quad(\sigma=0).
\label{eq:d}
\end{equation}
The susceptibility for rotation is $\chi=M_s(\partial m/\partial H)_\sigma=M_s/H_s$. Therefore
\begin{equation}
\frac{d^2}{\mu_0\chi}=\frac{9\lambda^2m^2}{\mu_0M_sH_s}=\frac{9\lambda^2m^2}{2(K-\tfrac32\lambda\sigma)}=\frac1{E_H}-\frac1{E_M}.
\end{equation}
The softening is the square of the piezomagnetic coefficient divided by $\mu_0\chi$.

\subsection*{Problem 5: From film modulus to beam frequency}

A uniform cantilever consists of a substrate (thickness $t_s$, modulus $E_s$) and a bonded film (thickness $t_f$, modulus $E_f$). Stress is taken as uniaxial along the length in both layers. Find the bending stiffness $D$ per unit width and the dependence of the resonance frequencies on $E_f$.

\paragraph{Solution.} At curvature $\kappa$ the strain is $\kappa(z-z_0)$, where $z_0$ is the neutral plane. Let $S_s=E_st_s$ and $S_f=E_ft_f$. Zero net force requires $S_sa_s=S_fa_f$, where $a_s$ and $a_f$ are the distances of the two midplanes from the neutral plane, and $a_s+a_f=(t_s+t_f)/2$. Each layer contributes $Et^3/12$ about its own midplane plus $Sa^2$ for the offset. The sum is
\begin{equation}
D(E_f)=\frac{E_st_s^3}{12}+\frac{E_ft_f^3}{12}+\frac{S_sS_f}{S_s+S_f}\,\frac{(t_s+t_f)^2}{4}.
\label{eq:D}
\end{equation}
In Euler--Bernoulli theory the deflection $w$ obeys $D\,\partial_x^4w+\rho_A\,\partial_t^2w=0$, with $\rho_A$ the mass per area. The clamped and free end conditions fix the wave numbers by the length alone, so every bending frequency scales as $\sqrt{D/\rho_A}$. With mass and length unchanged,
\begin{equation}
\frac{f_H}{f_M}=\sqrt{\frac{D(E_H)}{D(E_M)}},
\label{eq:f}
\end{equation}
where $f_M$ is the frequency with the film saturated. Since $D$ rises with $E_f$, softening lowers the frequency.

\subsection*{Problem 6: FeCoSiB film on an AlN cantilever}

An AlN beam 2000 nm thick carries an FeCoSiB film 500 nm thick. The film is represented by a model with assumed parameters $M_s=$ 1.2 × 10⁶ A/m, $K=$ 1500 J/m$^3$, $\lambda=$ 3 × 10⁻⁵ and $E_M=$ 150 GPa. The bias field is 0.8 $H_A$ along the beam. Find $d$, $E_H$ and the frequency shift relative to saturation.

\paragraph{Premises.} The film is assumed free of static stress at the bias point: deposition misfit and magnetostrictive misfit cancel there. The vibration is small, and the magnetisation at each depth follows the local stress in equilibrium. Magnetic torques on the bent beam and piezoelectric stiffening of AlN are left out. The $c$ axis of AlN is assumed normal to the film, with the beam along crystal axis 1.

\paragraph{Solution.} \emph{Film.} The anisotropy field is $H_A=$ 1990 A/m and the bias field is 1590 A/m. Equation \eqref{eq:d} gives $d=$ 36.2 nm/A. The added compliance from \eqref{eq:soft} is 1.73 TPa$^{-1}$, so
\begin{equation}
E_H=\left(\frac1{E_M}+\frac{9\lambda^2H^2}{\mu_0M_sH_A^3}\right)^{-1}
\end{equation}
equals 119 GPa. For a stress-free film just below $H_A$ the modulus would tend to 107 GPa.

\emph{Beam.} Setting the normal stresses in AlN along the width and the thickness to zero and eliminating the transverse strains gives
\begin{equation}
E_s=C_{11}-Q-\frac{(C_{12}-Q)^2}{C_{11}-Q},\qquad Q=\frac{C_{13}^2}{C_{33}}.
\end{equation}
The compiled values $C_{11}=$ 410.5, $C_{12}=$ 148.5, $C_{13}=$ 98.9 and $C_{33}=$ 388.5 GPa (Oses 2018) yield $E_s=$ 346 GPa.

\emph{Frequency.} Equation \eqref{eq:D} gives $D(E_H)/D(E_M)=$ 0.9397, and \eqref{eq:f} gives $f_H/f_M=$ 0.9694. The bias lowers every bending frequency of the model cantilever by 3.06 \% from its saturated value. The film modulus itself drops by 20.6 \%. The frequency changes by a smaller fraction because the AlN stiffness is independent of the field and the frequency follows the square root of $D$.